# Field Penetration Through a Grounded Two-Dimensional Electron Layer

A front gate at voltage \(V_F\), a grounded two-dimensional electron layer and a back electrode at fixed voltage \(V_B\) lie parallel to one another. When \(V_F\) changes, the charge per area \(\sigma_B\) on the back electrode changes by

\[
\frac{d\sigma_B}{dV_F}=-\frac{C_1C_2}{C_1+C_2+C_q},\qquad C_q=e^2\frac{dn}{d\mu}. \tag{1}
\]

Here \(C_1=\varepsilon/d_1\) and \(C_2=\varepsilon/d_2\) are the geometric capacitances per area from the layer to the front gate and to the back electrode, \(n\) is the electron density per area, and \(\mu(n)\) is the chemical potential measured from the local electrostatic energy. The field change below the layer is a fraction

\[
T=\frac{\delta E_{\rm below}}{\delta E_{\rm above}}=\frac{C_2}{C_2+C_q} \tag{2}
\]

of the field change above it. For independent electrons at low temperature, the quantum capacitance \(C_q\) is finite because added electrons must occupy higher states. If it is positive and finite, the grounded layer screens the back electrode incompletely.

## Setting and signs

The electron charge is \(-e\), with \(e>0\). The \(z\) axis runs from the front gate to the back electrode, and the layer is at \(z=0\). The system is uniform along the layer, the response is static, and the electrodes are ideal metals. The layer is first taken as infinitely thin. Constant work-function and band-edge differences are absorbed into the voltages.

Grounding means that the layer exchanges electrons with ground until its electrochemical potential is zero. If \(E_0\) is the energy of the subband bottom at zero electrostatic potential, and \(\phi\) is the potential at the layer, then

\[
E_0+\mu(n)-e\phi=0. \tag{3}
\]

This condition fixes a sum. When \(n\) changes, \(\mu\) generally changes, and \(\phi\) must follow it. The electrostatic potential of a grounded layer is uniform along the layer, but in general it changes with the gate voltage, and this is what lets the gate act behind it.

## First derivation: charge balance and equilibrium

With no charge inside the barriers, the field above the layer is \(E_{\rm above}=\sigma_F/\varepsilon\) along \(+z\). A positive charge on the back electrode sends its field toward \(-z\), so \(E_{\rm below}=-\sigma_B/\varepsilon\). Integrating these uniform fields across the barriers gives

\[
\sigma_F=C_1(V_F-\phi),\qquad \sigma_B=C_2(V_B-\phi). \tag{4}
\]

Gauss's law at the layer reads \(\varepsilon(E_{\rm below}-E_{\rm above})=-en\), that is,

\[
en=\sigma_F+\sigma_B. \tag{5}
\]

Now let \(V_F\) change by \(dV_F\) at fixed \(V_B\). Equation (3) gives \(e\,d\phi=(d\mu/dn)\,dn\). Multiplying by \(e\,dn/d\mu\) turns this into

\[
C_q\,d\phi=e\,dn. \tag{6}
\]

Differentiating (4) and inserting the result in (5) gives

\[
e\,dn=C_1(dV_F-d\phi)-C_2\,d\phi .
\]

Replacing the left side by (6) and collecting the terms in \(d\phi\),

\[
(C_1+C_2+C_q)\,d\phi=C_1\,dV_F,\qquad
\frac{d\phi}{dV_F}=\frac{C_1}{C_1+C_2+C_q}. \tag{7}
\]

Since \(d\sigma_B=-C_2\,d\phi\), equation (1) follows. The front charge changes by

\[
\frac{d\sigma_F}{dV_F}=C_1\left(1-\frac{C_1}{C_1+C_2+C_q}\right)
=\frac{C_1(C_2+C_q)}{C_1+C_2+C_q}.
\]

The field ratio is \(T=-d\sigma_B/d\sigma_F\), which is (2). For positive \(C_q\), a positive gate step raises \(\phi\), and the back electrode acquires negative charge.

For a finite change at fixed \(V_B\), equations (3) and (4) give

\[
\Delta\sigma_B=-C_2\,\Delta\phi=-\frac{C_2}{e}\,\Delta\mu. \tag{8}
\]

No linearization was used here. In this thin-layer model the back charge measures the change of the layer's chemical potential.

Immobile charge does not alter the formula. Put a donor sheet of charge density \(\sigma_d\) in the front barrier, at distance \(x\) from the gate. The field is \(\sigma_F/\varepsilon\) before the sheet and \((\sigma_F+\sigma_d)/\varepsilon\) after it, so

\[
V_F-\phi=\frac{\sigma_Fx+(\sigma_F+\sigma_d)(d_1-x)}{\varepsilon},
\]
\[
\sigma_F=C_1(V_F-\phi)-\sigma_d\left(1-\frac{x}{d_1}\right).
\]

The added term is constant, as is the term \(\sigma_d\) that now joins the right side of (5). Both vanish on differentiation. The donors still matter through the density at which \(C_q\) is evaluated.

## Second derivation: minimum of the free energy

The same response follows from a function of the two electrode charges. Let \(f(n)\) be the free energy per area of the layer's electrons, apart from \(E_0n\) and the field energy, so that \(df/dn=\mu\). The energies stored in the two barriers are \(\sigma_F^2/(2C_1)\) and \(\sigma_B^2/(2C_2)\). The voltage sources do work \(\sigma_FV_F+\sigma_BV_B\), which is subtracted. The function to be minimized is

\[
\Omega=\frac{\sigma_F^2}{2C_1}+\frac{\sigma_B^2}{2C_2}+E_0n+f(n)-\sigma_FV_F-\sigma_BV_B,
\]

with \(n=(\sigma_F+\sigma_B)/e\). Ground supplies electrons at zero electrochemical potential and so adds no further term. Setting both derivatives to zero gives

\[
\frac{\sigma_F}{C_1}+\frac{E_0+\mu}{e}=V_F,\qquad
\frac{\sigma_B}{C_2}+\frac{E_0+\mu}{e}=V_B. \tag{9}
\]

The change of \(\mu/e\) is \((d\mu/dn)(d\sigma_F+d\sigma_B)/e^2\). With \(s=1/C_q\), the differential of (9) at fixed \(V_B\) is

\[
\begin{pmatrix}1/C_1+s&s\\ s&1/C_2+s\end{pmatrix}
\begin{pmatrix}d\sigma_F\\d\sigma_B\end{pmatrix}
=\begin{pmatrix}dV_F\\0\end{pmatrix}. \tag{10}
\]

The second row gives

\[
-\frac{d\sigma_B}{d\sigma_F}=\frac{s}{1/C_2+s}=\frac{C_2}{C_2+C_q},
\]

which is (2). The determinant of the matrix is

\[
\Delta=\frac1{C_1C_2}+s\left(\frac1{C_1}+\frac1{C_2}\right)
=\frac{C_1+C_2+C_q}{C_1C_2C_q},
\]

and inversion gives \(d\sigma_B/dV_F=-s/\Delta\), which is (1).

The matrix also decides stability. For charge variations \(a\) and \(b\), the second variation of \(\Omega\) is half of

\[
Q=\frac{a^2}{C_1}+\frac{b^2}{C_2}+s(a+b)^2.
\]

At fixed sum \(q=a+b\), the first two terms are smallest when \(a/C_1=b/C_2\), and their sum is then \(q^2/(C_1+C_2)\). Hence uniform charge variations are stable if

\[
\frac1{C_q}+\frac1{C_1+C_2}>0. \tag{11}
\]

A negative \(C_q\) is therefore allowed when \(|1/C_q|\) is small enough. Then \(1+C_2/C_q\) is still positive, while \(T=(C_2/C_q)/(1+C_2/C_q)\) is negative: the layer overscreens.

## What the two derivations assume

Both require static equilibrium and a density that responds uniformly. The first uses the local potential \(\phi\) and a relation \(\mu(n)\). It shows where the potential change sits and gives the finite-step result (8). It finds a stationary response without deciding whether that state is stable.

The second assumes that the states form a reversible family described by a free energy. In return it gives the stability condition and, because the matrix in (10) is symmetric, the reciprocity \(d\sigma_B/dV_F=d\sigma_F/dV_B\).

They also extend differently. If the electron distribution across the layer changes with the fields, its energy is no longer a function of \(n\) alone. The first derivation then needs a new definition of the layer potential. The second can use a general smooth function of \(\sigma_F\) and \(\sigma_B\). Its second-derivative matrix is still symmetric, so reciprocity survives, but one number \(C_q\) need not describe the response.

## Quantum capacitance of one subband

For noninteracting electrons of mass \(m\), states with wave number below \(k\) have density \(2\pi k^2/(2\pi)^2=k^2/(2\pi)\), including spin. Since \(k^2=2mE/\hbar^2\), the density of states is the constant \(D=m/(\pi\hbar^2)\). Let \(\zeta\) be the Fermi level measured from the subband bottom, and let \(kT\) be the thermal energy, a single symbol unrelated to the wave number \(k\) and the field fraction \(T\). Then

\[
n=D\int_0^\infty\frac{dE}{1+e^{(E-\zeta)/kT}}
=DkT\ln\left(1+e^{\zeta/kT}\right).
\]

Here \(\mu=\zeta\). Differentiation gives \(dn/d\zeta=D/(1+e^{-\zeta/kT})\). The density equation also says \(1+e^{\zeta/kT}=e^{n/(DkT)}\), so

\[
C_q=e^2D\left[1-e^{-n/(DkT)}\right]. \tag{12}
\]

In the degenerate limit \(C_q=e^2D\). A large density of states then makes the back response small, and the limit \(C_q\to\infty\) gives perfect screening. An empty layer has \(C_q\to0\), and (1) becomes \(-C_1C_2/(C_1+C_2)\), the response of two barriers in series.

The length \(d_q=\varepsilon/C_q\) gives a useful reading of (2):

\[
T=\frac{d_q}{d_2+d_q}.
\]

At fixed \(C_q\), a more distant back electrode receives a smaller field. In the degenerate limit \(d_q=\pi\hbar^2\varepsilon/(me^2)\), so a light mass favours penetration.

## A GaAs channel at 77 K

Take a GaAs channel between AlGaAs barriers, with rough typical parameters: mass \(0.067m_e\), common relative permittivity 12.5, \(d_1=30\) nm, \(d_2=50\) nm and \(n=6\times10^{11}\ {\rm cm^{-2}}\). The geometric capacitances are \(C_1=0.3689\) and \(C_2=0.2214\ \mu{\rm F/cm^2}\). The density of states is \(2.799\times10^{13}\ {\rm eV^{-1}cm^{-2}}\), so \(e^2D=4.48\ \mu{\rm F/cm^2}\). The thermal factor in (12) is 0.96, which gives \(C_q=4.307\ \mu{\rm F/cm^2}\). For the thin layer,

\[
\frac{d\sigma_B}{dV_F}=-\frac{0.3689\times0.2214}{0.3689+0.2214+4.307}
=-0.01668\ \mu{\rm F/cm^2},
\]
\[
T=\frac{0.2214}{0.2214+4.307}=4.89\%.
\]

A finite-difference solution of Poisson's equation with condition (3) gives the same two values to the digits shown. It does not use the capacitance formula.

A gate step of 10 mV raises the layer potential by 0.753 mV in the linear formula. The resulting back charge is \(-1.668\times10^{-4}\ \mu{\rm C/cm^2}\). The nonlinear grid solution gives \(-1.664\times10^{-4}\ \mu{\rm C/cm^2}\), or about \(1.04\times10^9\) added electrons per cm\(^2\) on the back electrode. It is smaller in magnitude by about 0.2% because (12) increases with density during the step.

With the layer emptied, the back slope is \(-0.1383\ \mu{\rm F/cm^2}\). The occupied layer thus leaves 12% of the empty-layer charge response, although only 4.9% of the field change passes through it. The two percentages have different references: the first compares charges at equal gate steps, the second compares fields on the two sides of the same layer.

## Finite thickness

Electrons in a well have a normalized profile \(p(z)\). Suppose first that it is symmetric about \(z=0\) and does not change, with \(d_1\) and \(d_2\) measured to its centre. Let \(\phi_0\) be the potential found by extending the outside fields to \(z=0\). Poisson's equation \(\varepsilon\phi''=enp\) has the solution

\[
\phi(z)=\phi_0-\frac{E_{\rm above}+E_{\rm below}}2z
+\frac{en}{2\varepsilon}\int p(z')|z-z'|\,dz'.
\]

Outside the layer, symmetry reduces the integral to \(|z|\), and the correct outside fields return. Equations (4) therefore hold with \(\phi_0\) in place of \(\phi\). Averaging over \(p\) removes the linear term and gives

\[
\bar\phi=\phi_0+\frac{enL}{2\varepsilon},\qquad
L=\iint p(z)p(z')|z-z'|\,dz\,dz'.
\]

The electrons' electrostatic energy is \(-e\bar\phi\), so equilibrium reads \(E_0+\zeta-e^2nL/(2\varepsilon)-e\phi_0=0\). Hence

\[
\frac1{C_q}\longrightarrow\frac1{C_q}-\frac{L}{2\varepsilon}. \tag{13}
\]

Thickness reduces penetration when distances are measured to the centre.

For the lowest state of a hard-wall well of width \(W\), let \(u\) be the distance from one wall divided by \(W\). The profile accumulated up to \(u\) is \(P=u-g\), with \(g=\sin(2\pi u)/(2\pi)\). A plane separates two independent points with probability \(2P(1-P)\), so

\[
L=2W\int_0^1P(1-P)\,du
=2W\int_0^1\left[u(1-u)+(2u-1)g-g^2\right]du .
\]

The three terms integrate to \(1/6\), \(-1/(2\pi^2)\) and \(-1/(8\pi^2)\). Therefore

\[
L=W\left(\frac13-\frac5{4\pi^2}\right).
\]

For an effective width of 10 nm, \(L=2.067\) nm. The correction removes 40% of \(1/C_q\), and \(T\) falls from 4.89% to 2.98%. Letting the wave function relax in a Schrödinger–Poisson calculation gives 3.12%, so the frozen profile slightly overstates the reduction here.

## Exchange and a change of sign

Exchange lowers the energy of an electron through others of the same spin. For a thin layer at zero temperature, the Coulomb interaction at wave number \(q\) is \(e^2/(2\varepsilon q)\). For an electron at the Fermi circle, measure \(q\) from its own point on the rim. The occupied disc then extends to \(q=2k_F\cos\theta\), and

\[
\mu_x=-\frac{e^2}{2\varepsilon}\int_{-\pi/2}^{\pi/2}\frac{d\theta}{4\pi^2}
\int_0^{2k_F\cos\theta}dq
=-\frac{e^2k_F}{2\pi^2\varepsilon}. \tag{14}
\]

The factor \(q\) in the area element has cancelled the \(1/q\) of the interaction. With \(k_F=\sqrt{2\pi n}\), the derivative \(d\mu_x/dn=\mu_x/(2n)\) is negative and grows in size as \(n^{-1/2}\) when the layer is diluted.

In the well, the interaction is multiplied by the average of \(e^{-q|z-z'|}\) over both positions. For the example this zero-temperature exchange estimate removes a further 19% of \(1/C_q\). Together with the frozen thickness term it leaves \(1-0.402-0.189=0.409\) of the original value. Then

\[
T=\frac{0.409\,C_2/C_q}{1+0.409\,C_2/C_q}\approx2.1\%,
\]

and the back slope is \(-0.0073\ \mu{\rm F/cm^2}\). Evaluated to first order at 77 K, exchange removes about 23% instead of 19%, and \(T\) is then about 1.9%. Screening of exchange by the electrodes changes this little. Correlation is left out, so this is an estimate.

A thin-layer test at \(3\times10^{10}\ {\rm cm^{-2}}\) and 1 K, with equal numbers of both spins, shows the sign change. There the exchange term is about 1.5 times as large as the kinetic term \(1/(e^2D)\) and opposite in sign. Condition (11) still holds, and the grid solution gives \(T=-2.5\%\). The equal spin populations are imposed here. At this density the exchange-only model would lower its energy by polarizing the spins, and the negative response would then be much weaker. The test illustrates how exchange can reverse the sign. It is not a prediction for a dilute real layer, where correlation and disorder may matter.

## What changes in a real device

The chosen distances, density and effective width are in the range of GaAs heterostructures, but real wells have finite walls and different permittivities in well and barrier. Among the changes estimated here at 77 K, giving up the thin-layer, independent-electron assumptions matters most: the estimate falls from 4.9% to 2.1%. Two other changes, each applied alone to the thin layer, are smaller. An estimated 10% increase of mass from nonparabolicity gives about 4.5%. A back electrode of GaAs doped to \(2\times10^{18}\ {\rm cm^{-3}}\), with a screening length of 4.5 nm, also gives 4.5%. In the hard-wall model the second subband lies about 0.14 eV above the Fermi level and is nearly empty at 77 K. With walls 0.30 eV high and a barrier mass of \(0.09m_e\), a well about 7 nm wide behaves much like the 10 nm hard-wall well. A well 10 nm wide has its second subband only 0.07 eV above the Fermi level, and its relaxed penetration without exchange is 2.75% instead of 3.12%.

With equal charges on the two electrodes, the barrier field is \(en/(2\varepsilon)=0.043\) MV/cm, well below a rough breakdown field of a few tenths of MV/cm. With an assumed band offset of 0.30 eV, a barrier the full 30 nm thick and its height measured from the Fermi level, direct tunnelling from the lowest subband and thermionic emission over the barrier leak an estimated \(6\times10^{-7}\ \mu{\rm C/cm^2}\) to the front gate in 1 ms, about 0.4% of the back charge from the 10 mV step. This choice of height overstates the tunnelling part, because the energy of motion along the layer gives an electron little help in crossing the barrier. Even so, the total leakage can be much larger. A 10 nm hard-wall well centred on the layer leaves only 25 nm of barrier. At the same barrier height this raises the estimated direct tunnelling by about two orders of magnitude. For wells of finite depth 7 to 10 nm wide, direct tunnelling to the front gate in 1 ms amounts to a few percent of the step's back charge. Electrons thermally excited to the second subband also escape, through the upper part of the barrier, which the field narrows. At the hard-wall energy of this subband the field leaves less than 20 nm to tunnel through, so at a fixed field a thicker barrier does not stop this escape, but a higher barrier or a lower temperature reduces it. For a subband lying deeper in the well, the barrier thickness still matters.

Ground replaces the charge lost to the front gate, so that loss matters through the voltage drop it causes along the layer. Charge that leaks to the back electrode enters the measured signal directly and must stay small during the measurement. With the 0.30 eV offset at 77 K, escape from the second subband is estimated to bring a tenth or more of the 10 mV step's back charge there within 1 ms when that subband lies near its hard-wall energy, as in a finite well about 7 nm wide. The amount depends exponentially on the level positions, and finite wells 8 and 10 nm wide give about 1% or less. This current flows steadily, and the rise of the Fermi level during the step increases it by only about 12%, so a measurement that subtracts the steady current is affected much less. A measurement of the total collected charge on the narrow well needs a shorter time, a lower temperature or a higher barrier. Defect-assisted leakage is not included.

At 300 K and the same density, equation (12) would raise the thin-layer penetration to 8.1%. The estimated thermionic current is then about 100 A/cm\(^2\), so the assumption of insulating barriers fails for this structure. A room-temperature version of it needs higher barriers before the static formula can be applied. The numerical output lists the main values used here.

## Table of computed values

```
Effective mass: 0.067 m_e
Relative permittivity: 12.5
Front distance: 30 nm
Back distance: 50 nm
Effective well width: 10 nm
Electron density: 6e+11 cm^-2
Temperature: 77 K
Front-gate step: 10 mV
Density of states: 2.799e+13 eV^-1 cm^-2
Ground subband energy: 56.12 meV
Fermi level above subband: 21.17 meV
C1: 0.3689 uF/cm2
C2: 0.2214 uF/cm2
Cq, thin layer: 4.307 uF/cm2
Back slope, formula: -0.01668 uF/cm2
Back slope, grid: -0.01668 uF/cm2
Penetration, formula: 4.888 %
Penetration, grid: 4.888 %
Layer potential change, linear: 0.7533 mV
Back charge for step, linear: -0.0001668 uC/cm2
Back charge for step, grid: -0.0001664 uC/cm2
Back charge for step, grid: -1.039e+09 e/cm2
Front charge for step, grid: 0.003412 uC/cm2
Back slope, empty layer, grid: -0.1383 uF/cm2
Mean separation L: 2.067 nm
Thickness term / (1/Cq): -0.4021
Exchange term / (1/Cq): -0.1893
Penetration, frozen thickness: 2.981 %
Penetration, relaxed well: 3.122 %
Relaxation ratio, 10 nm / 5 nm well: 15.54
Penetration, thickness + exchange: 2.056 %
Back slope, thickness + exchange: -0.007335 uF/cm2
Dilute test density (1 K, exchange): 3e+10 cm^-2
Dilute penetration, thin layer: -2.462 %
Thin-layer penetration at 300 K: 8.053 %
Nonparabolic mass factor: 1.103
Second subband above Fermi level: 144.5 meV
Back-electrode doping: 2e+18 cm^-3
Doped-electrode screening length: 4.46 nm
Thin-layer penetration, doped back: 4.506 %
Barrier field: 0.04343 MV/cm
Assumed band offset: 0.3 eV
Assumed barrier mass: 0.09 m_e
Assumed band gap: 1.5 eV
Barrier above Fermi level: 0.2227 eV
Front tunnelling exponent: 36.34
Front tunnelling current: 4.3e-10 A/cm2
Thermionic current at 77 K: 1.7e-10 A/cm2
Thermionic current at 300 K: 1e+02 A/cm2
Charge leaked in 1 ms at 77 K: 6e-07 uC/cm2
```
